# The Zernike–Prins inversion and its sum rules

**Student:** A diffraction pattern records an intensity and loses the phases. How can an integral over it return a function of distance? And why should it know the density and the compressibility of the liquid?

**Lecturer:** The function it returns is a distribution of pair separations, and the intensity is linear in that distribution. We shall derive the linear relation, invert it and draw three consequences. We need five premises.

1. **The liquid.** It consists of one kind of atom and is in equilibrium at temperature $T$ in a single homogeneous, isotropic phase of mean number density $\rho$. We examine a ball of radius $L$ and volume $V$ inside the unbounded liquid. Atoms cross its surface freely, so the number $N$ inside fluctuates about $\langle N\rangle=\rho V$. For large $L$ these fluctuations are those of the grand canonical ensemble, up to surface terms that vanish relative to $V$.
2. **The pair distribution.** The mean number of ordered pairs of distinct atoms, with the first in $d^3r_1$ and the second in $d^3r_2$, is $\rho^2 g(r)\,d^3r_1\,d^3r_2$, where $r=|\mathbf r_1-\mathbf r_2|$. This defines $g$ and makes it non-negative.
3. **Regularity.** The function $g$ has an upper bound $g_{\max}$ and is piecewise continuously differentiable, with finite jumps allowed. The integral $\int_0^\infty r^2|g-1|\,dr$ is finite.
4. **The core.** No two atoms come closer than a contact distance $\sigma>0$, so $g=0$ for $r<\sigma$.
5. **The scattering.** The radiation is scattered once, and every atom has the same non-vanishing amplitude $f(Q)$. Here $\mathbf Q=\mathbf k_{\rm in}-\mathbf k_{\rm out}$ is the transferred wave vector, with $|\mathbf k|=2\pi/\lambda$ for wavelength $\lambda$. The intensity is summed over energy transfers at fixed $\mathbf Q$, so that it is an average over instantaneous configurations.

## From the intensity to the structure factor

**Student:** Then start from the amplitude. I want to see where the phases go.

**Lecturer:** By premise 5 the atoms in the ball scatter with total amplitude $f\,n_{\mathbf Q}$, and the intensity is $I$:

$$n_{\mathbf Q}=\sum_{j=1}^{N}e^{i\mathbf Q\cdot\mathbf r_j},\qquad I(Q)=|f(Q)|^2\,\langle|n_{\mathbf Q}|^2\rangle .$$

The squared modulus is a double sum over atoms, and each term depends on a difference of two positions. The $N$ terms in which an atom is paired with itself each equal one. The other terms are averaged with premise 2:

$$\langle|n_{\mathbf Q}|^2\rangle=\langle N\rangle+\rho^2\int_V\!\int_V g(|\mathbf r_1-\mathbf r_2|)\,e^{i\mathbf Q\cdot(\mathbf r_1-\mathbf r_2)}\,d^3r_1\,d^3r_2 . \tag{1}$$

We shall also need the average of a plane wave over the directions of $\mathbf r$. With $t$ the cosine of the angle between $\mathbf Q$ and $\mathbf r$, it is

$$\frac12\int_{-1}^{1}e^{iQrt}\,dt=\frac{\sin Qr}{Qr}. \tag{2}$$

**Student:** I already object to (1). Premise 3 makes $g-1$ integrable, so $g$ itself is not. You cannot let the ball grow in that integral.

**Lecturer:** That is the reason to split $g$ into $1+(g-1)$. The part with $1$ factorises into $|\langle n_{\mathbf Q}\rangle|^2$, and (2) gives

$$\langle n_{\mathbf Q}\rangle=4\pi\rho\int_0^L r^2\,\frac{\sin Qr}{Qr}\,dr=4\pi\rho\,\frac{\sin QL-QL\cos QL}{Q^3}. \tag{3}$$

This is the amplitude of a featureless ball. We subtract its square and define

$$S_L(Q)=\frac{\langle|n_{\mathbf Q}|^2\rangle-|\langle n_{\mathbf Q}\rangle|^2}{\langle N\rangle}. \tag{4}$$

The numerator is the variance of $n_{\mathbf Q}$, so $S_L\ge 0$.

**Student:** But the detector receives the term you subtracted. What entitles you to drop it?

**Lecturer:** Its size per atom. The numerator of the fraction in (3) is at most $1+QL$ in magnitude, and $\langle N\rangle=4\pi\rho L^3/3$. Therefore

$$\frac{|\langle n_{\mathbf Q}\rangle|^2}{\langle N\rangle}\le\frac{12\pi\rho\,(1+QL)^2}{Q^6L^3}.$$

At any fixed $Q>0$ this tends to zero as $L$ grows. At $Q=0$ the same ratio equals $\langle N\rangle$ and grows without bound. The subtracted term is thus a forward peak, and for $Q>0$ the quantities $S_L$ and $I/(\langle N\rangle|f|^2)$ have the same limit.

To find that limit, insert (1) in (4) and change variables to $\mathbf r=\mathbf r_1-\mathbf r_2$ and $\mathbf r_2$. The integral over $\mathbf r_2$ gives the volume that the ball shares with a copy of itself shifted by $\mathbf r$. Call that volume $V\omega_L(r)$. Then

$$S_L(Q)=1+\rho\int\omega_L(r)\,[g(r)-1]\,e^{i\mathbf Q\cdot\mathbf r}\,d^3r .$$

The fraction $\omega_L$ lies between zero and one, and it tends to one at every fixed $r$. The integrand is bounded by $|g-1|$, which is integrable by premise 3. The dominated convergence theorem therefore lets us take the limit inside. Doing the angular integral with (2), we obtain the structure factor $S=\lim_{L\to\infty}S_L$:

$$S(Q)-1=4\pi\rho\int_0^\infty r^2\,[g(r)-1]\,\frac{\sin Qr}{Qr}\,dr . \tag{5}$$

This is the Zernike–Prins relation. Since $|\sin x/x|\le1$, the same bound shows that $S$ is bounded and continuous, also at $Q=0$.

## The inversion

**Student:** The kernel in (5) has $Qr$ in the denominator. It does not look like one I can invert.

**Lecturer:** Multiply both sides by $Q$ and absorb the remaining factor of $r$. Define

$$F(Q)=Q\,[S(Q)-1],\qquad G(r)=4\pi\rho\,r\,[g(r)-1].$$

The function $G$ is the reduced pair distribution function, and its dimension is an inverse area. Equation (5) becomes a sine transform:

$$F(Q)=\int_0^\infty G(r)\sin Qr\,dr . \tag{6}$$

Moreover $G$ is absolutely integrable. It is bounded for $r<\sigma$, and beyond $\sigma$ we have $r|g-1|\le r^2|g-1|/\sigma$, which premise 3 covers. By the Riemann–Lebesgue lemma $F$ tends to zero at large $Q$, and so $S$ tends to one.

**Student:** Now you will multiply by another sine, integrate over all $Q$ and call the result a delta function. But the integral of a product of two sines over a half-line does not converge.

**Lecturer:** It does not, so we put in a convergence factor. For a length $a>0$ define

$$G_a(r)=\frac2\pi\int_0^\infty F(Q)\,e^{-a^2Q^2/2}\sin Qr\,dQ . \tag{7}$$

Insert (6), with $r'$ as its integration variable. The double integrand is bounded by $|G(r')|\,e^{-a^2Q^2/2}$, which is integrable, so Fubini's theorem lets us integrate over $Q$ first. We use the identity

$$2\sin Qr\,\sin Qr'=\cos Q(r-r')-\cos Q(r+r')$$

and the Gaussian integral

$$\frac1\pi\int_0^\infty e^{-a^2Q^2/2}\cos Qx\,dQ=\varphi_a(x),\qquad \varphi_a(x)=\frac{e^{-x^2/2a^2}}{\sqrt{2\pi}\,a}.$$

The function $\varphi_a$ is a Gaussian of unit area and standard deviation $a$. The result is

$$G_a(r)=\int_0^\infty G(r')\,[\varphi_a(r-r')-\varphi_a(r+r')]\,dr' . \tag{8}$$

**Student:** There are two Gaussians there, and you need one.

**Lecturer:** Extend $G$ to negative arguments as an odd function, $G(-r)=-G(r)$. Substituting $r'\to-r'$ in the second term turns it into the missing half of the line:

$$G_a(r)=\int_{-\infty}^{\infty}G(r')\,\varphi_a(r-r')\,dr' . \tag{9}$$

So damping the data with a Gaussian in $Q$ smooths $G$ with a Gaussian of width $a$ in $r$.

Now let $a\to0$. Outside any fixed neighbourhood of $r$ the Gaussian tends uniformly to zero. Since $G$ is absolutely integrable, that region contributes nothing in the limit. Inside the neighbourhood the Gaussian puts half of its unit weight on each side of $r$. Hence $G_a(r)$ tends to the mean of the left and right limits of $G$, which is $G(r)$ wherever $G$ is continuous. This also fixes the prefactor: $2/\pi$ is the constant that gives the kernel unit area.

**Student:** That proves a formula with a Gaussian in it. May I leave the Gaussian out?

**Lecturer:** Here you may. Fourier's integral theorem applies to a function that is absolutely integrable and piecewise continuously differentiable, and $G$ is both. It says that the undamped integral, cut off at an upper limit that then goes to infinity, converges to the same mean. At every point of continuity, therefore,

$$\boxed{\,G(r)=4\pi\rho\,r\,[g(r)-1]=\frac2\pi\int_0^\infty Q\,[S(Q)-1]\sin Qr\,dQ\,} \tag{10}$$

At a jump the integral gives the midpoint of the jump. The right side contains no density, so $S$ determines $G$ without further input. To pass from $G$ to $g=1+G/(4\pi\rho r)$ we need $\rho$.

## The limit of long wavelengths

**Student:** I do not see how the compressibility can follow from (10). Nothing so far has mentioned a pressure.

**Lecturer:** It does not follow from the transform by itself. It needs the grand canonical statistics of premise 1. At $Q=0$ every phase factor is one, so $n_{\mathbf 0}=N$, and (4) becomes the variance of $N$ divided by its mean. Together with (5) this gives

$$S(0)=1+4\pi\rho\int_0^\infty r^2\,[g(r)-1]\,dr=\lim_{L\to\infty}\frac{\langle N^2\rangle-\langle N\rangle^2}{\langle N\rangle}. \tag{11}$$

Let $\mu$ be the chemical potential, $\beta=1/k_BT$, and $Z_N(T,V)$ the canonical partition function. The probability of finding $N$ atoms is $e^{\beta\mu N}Z_N/\Xi$, where

$$\Xi=\sum_N e^{\beta\mu N}Z_N,\qquad \langle N\rangle=\frac1\Xi\sum_N N\,e^{\beta\mu N}Z_N .$$

Differentiate $\langle N\rangle$ with respect to $\mu$ at fixed $T$ and $V$. The sum yields $\beta\langle N^2\rangle$, and the factor $1/\Xi$ yields $-\beta\langle N\rangle^2$. Thus

$$\langle N^2\rangle-\langle N\rangle^2=k_BT\left(\frac{\partial\langle N\rangle}{\partial\mu}\right)_{T,V}=k_BT\,V\left(\frac{\partial\rho}{\partial\mu}\right)_T .$$

The pressure $p$ enters through the Gibbs–Duhem relation, which at constant temperature reads $dp=\rho\,d\mu$. With the isothermal compressibility $\kappa_T=\rho^{-1}(\partial\rho/\partial p)_T$, the chain rule gives

$$\left(\frac{\partial\rho}{\partial\mu}\right)_T=\rho\left(\frac{\partial\rho}{\partial p}\right)_T=\rho^2\kappa_T .$$

Dividing the variance by $\langle N\rangle=\rho V$, we reach the first sum rule:

$$\boxed{\,S(0)=1+\int_0^\infty r\,G(r)\,dr=\rho\,k_BT\,\kappa_T\,} \tag{12}$$

**Student:** Suppose I seal the whole sample in a container. Then $N$ is fixed and its variance is zero. Does the liquid become incompressible?

**Lecturer:** No. For the whole contents of a sealed container, expression (4) does vanish at $Q=0$. But that system violates premise 1, since no atoms cross its boundary, and so the step from the variance to $\partial\rho/\partial\mu$ is not available. Equation (12) concerns an open region inside a much larger liquid.

The order of the limits matters when you read it from an intensity. First let $L\to\infty$ at fixed $Q>0$, which removes the forward peak. Then let $Q\to0$. Because (5) is continuous, this second limit arrives at the value (11).

## The line below contact

**Student:** You have not yet used the fact that $g$ vanishes in the core.

**Lecturer:** Put $g=0$ in (10). This is the second rule:

$$\boxed{\,G(r)=\frac2\pi\int_0^\infty Q\,[S(Q)-1]\sin Qr\,dQ=-4\pi\rho\,r,\qquad 0\le r<\sigma\,} \tag{13}$$

**Student:** That looks empty. You defined $G$ with a term $-4\pi\rho r$, and now you find that term again.

**Lecturer:** On the side of $g$ it is a substitution. On the side of $S$ it is a separate integral condition for every $r$ below $\sigma$. All the oscillations of $S$ must combine so that their transform is a straight line through the origin across the whole core. The slope of that line is $-4\pi\rho$, so $S$ supplies the density that we lacked when passing from $G$ to $g$.

**Student:** And if I keep the damping factor? Smoothing should spoil the line.

**Lecturer:** We can calculate what it does. Write the odd extension as $G(r)=-4\pi\rho r+4\pi\rho\,r\,g(|r|)$. Convolution with a symmetric Gaussian of unit area leaves a linear function unchanged. The second term vanishes inside the core, so (8) and (9) give

$$G_a(r)=-4\pi\rho\,r+4\pi\rho\int_\sigma^\infty r'g(r')\,[\varphi_a(r-r')-\varphi_a(r+r')]\,dr' . \tag{14}$$

For positive $r$ and $r'$ we have $|r-r'|<r+r'$, so the bracket is positive. Since $g\ge0$, the smoothed function lies on or above the line. For a point in the core, the excess comes from the tail of the Gaussian at distances of at least $\sigma-r$. It tends to zero as $(\sigma-r)/a$ grows.

## The Krogh-Moe–Norman sum rule

**Student:** Then I can do the third rule myself. Divide (13) by $r$ and let $r\to0$. The ratio $\sin Qr/r$ becomes $Q$, and I get $\int_0^\infty Q^2(S-1)\,dQ=-2\pi^2\rho$.

**Lecturer:** You have taken a limit inside the integral without a dominating function. Try your formula on a simple case: $g=0$ below $\sigma$ and $g=1$ above it, at a density low enough to keep $S$ non-negative. This $g$ satisfies premises 3 and 4.

**Student:** Then (5) is the integral in (3), with $\sigma$ for $L$ and the opposite sign:

$$S(Q)-1=-4\pi\rho\,\frac{\sin Q\sigma-Q\sigma\cos Q\sigma}{Q^3}.$$

I multiply by $Q^2$ and integrate up to a cutoff $Q_m$. With the sine integral $\operatorname{Si}(x)=\int_0^x(\sin t/t)\,dt$, I find

$$\int_0^{Q_m}Q^2\,[S(Q)-1]\,dQ=-4\pi\rho\,\operatorname{Si}(Q_m\sigma)+4\pi\rho\,\sin Q_m\sigma . \tag{15}$$

The first term tends to $-2\pi^2\rho$, because $\operatorname{Si}$ tends to $\pi/2$. But the second oscillates for ever, with an amplitude $2/\pi$ times that magnitude. The integral has no limit! Is the sum rule false?

**Lecturer:** It needs a statement of how the integral is taken. We use the same convergence factor as before and define

$$K(a)=\int_0^\infty Q^2\,[S(Q)-1]\,e^{-a^2Q^2/2}\,dQ . \tag{16}$$

Since $S$ is bounded, this converges absolutely for every $a>0$. The same bound permits us to differentiate (7) under the integral sign, which gives $K(a)=(\pi/2)\,G_a'(0)$.

Now calculate that slope from (8). The derivative of the Gaussian is $\varphi_a'(x)=-x\varphi_a(x)/a^2$. At $r=0$ the derivative of the bracket in (8) with respect to $r$ is therefore

$$\varphi_a'(-r')-\varphi_a'(r')=\frac{2r'}{a^2}\,\varphi_a(r').$$

Inserting the definition of $G$, we get

$$K(a)=2\pi^2\rho\int_0^\infty[g(r)-1]\,W_a(r)\,dr,\qquad W_a(r)=\frac{2r^2}{a^2}\,\varphi_a(r). \tag{17}$$

The weight $W_a$ is non-negative. Its integral is one, because the second moment of $\varphi_a$ over a half-line is $a^2/2$. So $K(a)/(2\pi^2\rho)$ is an average of $g-1$ over distances of order $a$. By premise 4,

$$K(a)=-2\pi^2\rho\,[1-\varepsilon(a)],\qquad \varepsilon(a)=\int_\sigma^\infty g(r)\,W_a(r)\,dr . \tag{18}$$

**Student:** You have moved the difficulty into $\varepsilon$. How large is it?

**Lecturer:** Replace $g$ by its upper bound, substitute $r=ax$ and write $u=\sigma/a$. One integration by parts gives

$$\sqrt{\frac2\pi}\int_u^\infty x^2e^{-x^2/2}\,dx=\sqrt{\frac2\pi}\;u\,e^{-u^2/2}+\sqrt{\frac2\pi}\int_u^\infty e^{-x^2/2}\,dx .$$

The last term is a complementary error function, so

$$0\le\varepsilon(a)\le g_{\max}\left[\sqrt{\frac2\pi}\;u\,e^{-u^2/2}+\operatorname{erfc}\frac{u}{\sqrt2}\right]. \tag{19}$$

The bound tends to zero as $a\to0$. This proves the Krogh-Moe–Norman sum rule:

$$\boxed{\,\lim_{a\to0}\int_0^\infty Q^2\,[S(Q)-1]\,e^{-a^2Q^2/2}\,dQ=-2\pi^2\rho\,} \tag{20}$$

If $Q^2|S-1|$ is integrable, dominated convergence lets us set $a=0$ inside, and we recover your version:

$$\int_0^\infty Q^2\,[S(Q)-1]\,dQ=-2\pi^2\rho . \tag{21}$$

A jump in $g$ rules that condition out. If $Q^2|S-1|$ were integrable, $Q|S-1|$ would be integrable too, and the integral in (10) would be a continuous function of $r$. Your example has a jump at contact, so it falls under (20) and outside the condition for (21).

**Student:** The contact distance has disappeared from (20). Did we need a hard core at all?

**Lecturer:** We needed it for the bound (19), but the limit needs less. Substitute $r=ax$ in (17) and let $a\to0$. Since $g$ is bounded, dominated convergence gives $2\pi^2\rho\,[g(0^+)-1]$, where $g(0^+)$ is the limit of $g$ at zero separation. So (20) holds whenever that limit is zero. The compressibility rule fixes a moment of $G$ over all distances, whereas this rule fixes the slope of $G$ at the origin.

## Fixing the intensity scale

**Student:** Suppose my intensities are in arbitrary units. Then I do not have $S$, and I cannot apply any of these rules.

**Lecturer:** The last rule determines the unknown scale. Suppose that the coherent, singly scattered intensity is known as $J(Q)=C\,|f(Q)|^2S(Q)$, with $f$ and $\rho$ known and $C$ an unknown positive constant. We need the integral

$$\int_0^\infty Q^2e^{-a^2Q^2/2}\,dQ=\frac{\sqrt{\pi/2}}{a^3}.$$

Multiply $J/|f|^2=C\,[1+(S-1)]$ by $Q^2e^{-a^2Q^2/2}$, integrate and use (18). Solving for $C$ gives

$$C=\frac{\displaystyle\int_0^\infty Q^2\,\frac{J(Q)}{|f(Q)|^2}\,e^{-a^2Q^2/2}\,dQ}{\sqrt{\pi/2}\,/a^3-2\pi^2\rho\,[1-\varepsilon(a)]}. \tag{22}$$

The denominator is the integral of $Q^2S\,e^{-a^2Q^2/2}$. It is positive, because $S$ is non-negative and tends to one. Choosing $a$ small enough makes $\varepsilon$ as small as you wish, by (19).

**Student:** Could I skip that step, accept a scale that is nearly right, and read the density from the sum rule?

**Lecturer:** If you mistake $CS$ for $S$, the integrand of (16) contains $CS-1=C(S-1)+(C-1)$. Dividing the integral by $-2\pi^2$ then gives an apparent density

$$\rho_{\rm app}=C\rho\,[1-\varepsilon(a)]-\frac{C-1}{(2\pi)^{3/2}a^3}. \tag{23}$$

For any $C\ne1$ the second term diverges as $a\to0$. Reducing $a$ thus suppresses the contribution from beyond contact, but it magnifies an error of scale.

## A numerical illustration

**Student:** I would like to see this work for liquid gallium, with a structure factor that has real peaks in it.

**Lecturer:** We represent the liquid by a model of hard spheres, with an assumed density $\rho$ of 50 nm⁻³ and an assumed diameter $\sigma$ of 0.26 nm, at a temperature of 320 K. Every number that follows belongs to this model and is not a measured property of gallium. The packing fraction $\eta=\pi\rho\sigma^3/6$ is 0.460.

The direct correlation function $c(r)$ is defined by the Ornstein–Zernike relation, $S=1/(1-\rho\hat c)$, where $\hat c(Q)$ is its three-dimensional Fourier transform. As part of the model we adopt the Percus–Yevick closure: $g=0$ inside the core and $c=0$ outside it. The Wertheim–Thiele solution of these equations is $c=-(b_0+b_1x+b_3x^3)$ for $x=r/\sigma<1$, with

$$b_0=\frac{(1+2\eta)^2}{(1-\eta)^4},\qquad b_1=-\frac{6\eta\,(1+\eta/2)^2}{(1-\eta)^4},\qquad b_3=\frac{\eta\,b_0}{2}.$$

Put $q=Q\sigma$. Using (2) and $4\pi\rho\sigma^3=24\eta$, we have

$$\frac1{S}=1+24\eta\,(b_0M_0+b_1M_1+b_3M_3),\qquad M_n=\int_0^1x^{n+2}\,\frac{\sin qx}{qx}\,dx . \tag{24}$$

Repeated integration by parts gives

$$M_0=\frac{\sin q-q\cos q}{q^3},\qquad M_1=\frac{2q\sin q+(2-q^2)\cos q-2}{q^4},$$

$$M_3=\frac{(4q^3-24q)\sin q-(q^4-12q^2+24)\cos q+24}{q^6}.$$

This structure factor has a peak of height 2.64 at a $Q$ of 26.4 nm⁻¹. At $q=0$ we have $M_n=1/(n+3)$, and the right side of (24) reduces to $b_0$. Hence

$$S(0)=\frac{(1-\eta)^4}{(1+2\eta)^2},$$

which is 0.0230. The compressibility that (12) assigns to the model is then 1.04 × 10⁻¹⁰ Pa⁻¹.

**Student:** That is a use of the first rule, and it tests nothing. Can the other two be tested?

**Lecturer:** Yes. The closure requires an empty core, but we calculate $S$ from the polynomial $c$ without ever forming $g$. A wrong factor or sign in the inversion would therefore show as a wrong line. Insert (24) in (7), with a damping length $a$ of 0.03 nm, and integrate numerically:

| $r$ (nm) | $G_a(r)$ from $S$ (nm⁻²) | $-4\pi\rho r$ (nm⁻²) |
|---|---|---|
| 0.05 | −31.42 | −31.42 |
| 0.10 | −62.83 | −62.83 |
| 0.15 | −94.17 | −94.25 |
| 0.20 | −112.2 | −125.7 |

At the two smallest distances the columns agree to the figures shown. Nearer to contact the smoothed function rises above the line, which is the direction that (14) requires.

**Student:** And what does my undamped integral of $Q^2(S-1)$ give?

**Lecturer:** The target $-2\pi^2\rho$ is −987.0 nm⁻³. A sharp cutoff at 150 nm⁻¹ gives 1500 nm⁻³, and a sharp cutoff at 160 nm⁻¹ gives −2620 nm⁻³. The two results do not even share a sign. The damped integral (16) gives these values:

| $a$ (nm) | $K(a)$ (nm⁻³) | $K(a)/(-2\pi^2\rho)$ |
|---|---|---|
| 0.10 | −794.9 | 0.80537 |
| 0.06 | −986.0 | 0.99898 |
| 0.03 | −987.0 | 1.00000 |

The last column is $1-\varepsilon(a)$, and it rises towards one as $a$ decreases.

**Student:** Now spoil the scale. Multiply the model's $S$ by a factor $C$ of 1.01 and keep the smallest damping length.

**Lecturer:** For that length the table lets us set $\varepsilon=0$. Equation (23) then gives an apparent density of 27.0 nm⁻³ in place of 50 nm⁻³. A scale error of 1.0 per cent has become a density error of 46 per cent. If we instead put the model's density and the spoiled data into (22), we obtain a scale factor of 1.0100. Dividing the data by it restores $S$, and with it the line $-4\pi\rho r$ below contact and the value 0.0230 of $\rho k_BT\kappa_T$.